# Why Diffusion Can Raise the Effectiveness of Self-Inhibited Porous Deposition

**Question.** A precursor diffuses into a porous body and deposits a solid on the pore walls. Diffusion resistance can only lower its concentration inside. How, then, can the mean deposition rate in the body be higher than the rate at the pore mouths, with the temperature the same everywhere? And when does this happen?

## The mechanism: too much precursor blocks its own reaction

Let the precursor A and a co-reactant B compete for the same surface sites, with adsorption equilibrium at every point. The site fractions are

\[
\theta_A=\frac{K_Ac}{1+K_Ac+K_Bc_B},\qquad
\theta_B=\frac{K_Bc_B}{1+K_Ac+K_Bc_B},
\]

where \(c\) is the precursor concentration in the pore gas. If the slow step joins an adsorbed A to a neighbouring adsorbed B, the rate is proportional to \(\theta_A\theta_B\). Suppose B is in such excess that \(c_B\) is uniform, and put \(A_0=1+K_Bc_B\). Dividing numerator and denominator by \(A_0^2\) gives the rate per unit volume of the body,

\[
r(c)=\frac{kc}{(1+Kc)^2},\qquad K=\frac{K_A}{A_0},
\]

with all constant factors gathered in \(k\). With \(x=Kc\), the fraction of sites not held by A is \(1-\theta_A=1/(1+x)\), and \(\theta_B\) is proportional to it. More precursor therefore raises \(\theta_A\) but removes the partner it needs.

The concentration dependence is carried by

\[
g(x)=\frac{x}{(1+x)^2},\qquad g'(x)=\frac{1-x}{(1+x)^3}.
\]

The rate rises up to \(x=1\), where \(g=1/4\), and falls beyond it. The local reaction order, \(d\ln g/d\ln x=(1-x)/(1+x)\), is negative for \(x>1\).

Let \(c_s\) be the concentration at the pore mouths and \(\beta=Kc_s\). To compare an interior point with the mouth, subtract the two rates:

\[
g(x)-g(\beta)=\frac{x(1+\beta)^2-\beta(1+x)^2}{(1+x)^2(1+\beta)^2}
=\frac{(\beta-x)(\beta x-1)}{(1+x)^2(1+\beta)^2}.
\]

The numerator follows from \(x+x\beta^2-\beta-\beta x^2=(x-\beta)+\beta x(\beta-x)\). Inside the body \(x<\beta\), so the first factor is positive and the second decides. An interior point reacts faster than the mouth if and only if

\[
\frac1\beta<x<\beta .
\]

This interval exists only for \(\beta>1\). It also says how much depletion helps at a given point: a fall from \(\beta\) to anywhere above \(1/\beta\) frees enough sites to outweigh the loss of precursor.

## From the mechanism to the effectiveness

Take a slab with its mid-plane at \(\xi=0\) and its open face at \(\xi=1\), where \(\xi\) is position divided by the half-thickness \(L\). The mid-plane is a symmetry plane. The effective diffusivity \(D\) and the temperature are uniform, and the pores change so slowly that the gas is in a steady state. With \(u=c/c_s\), the balance \(D\,d^2c/dz^2=r(c)\) becomes

\[
u''=\Phi^2R(u),\quad u'(0)=0,\quad u(1)=1,
\]
\[
R(u)=\frac{r(c)}{r(c_s)}=\frac{u(1+\beta)^2}{(1+\beta u)^2},\qquad
\Phi=L\sqrt{\frac{r(c_s)}{Dc_s}} .
\]

This Thiele modulus \(\Phi\) is built on the actual rate at the face, not on \(k\). The effectiveness is the volume-mean rate divided by the face rate. Integrating the balance once gives

\[
\eta=\int_0^1R\,d\xi=\frac{u'(1)}{\Phi^2}.
\]

**No gain for \(\beta\le1\).** The centre value of \(u\) is positive, because \(u=u'=0\) there would make \(u\) vanish everywhere. Then \(u''>0\), so \(u\) rises towards the face and \(x<\beta\) inside. For \(\beta\le1\) this gives \(\beta x<1\), every interior rate is below the face rate, and \(\eta<1\) at any \(\Phi>0\). The same holds for a body of any shape with a uniform face concentration, since a concentration with \(\nabla^2c\ge0\) has its maximum on the boundary.

**A gain for every \(\beta>1\).** For small \(\Phi\), set \(R=1\) on the right of the balance and integrate twice:

\[
u=1-\frac{\Phi^2}{2}(1-\xi^2)+O(\Phi^4).
\]

At the face \(R'(1)\) equals the local order, \((1-\beta)/(1+\beta)\). Expanding \(R\) about \(u=1\) and using \(\int_0^1(1-\xi^2)\,d\xi=2/3\),

\[
\eta=1+\frac{\Phi^2}{3}\,\frac{\beta-1}{\beta+1}+O(\Phi^4).
\]

The two minus signs, one from depletion and one from the negative order, make the gain. So \(\beta>1\) is both necessary and sufficient for some \(\Phi\) to give \(\eta>1\).

For a sphere, with \(L\) now the radius, the first correction to \(u\) is \(-\Phi^2(1-\xi^2)/6\). The volume mean of \(1-\xi^2\) is \(1-3/5=2/5\), so \(1/3\) is replaced by \(1/15\). At \(\beta=4\) the predicted coefficients of \(\Phi^2\) are 0.2000 for the slab and 0.0400 for the sphere. Direct solution of the balance gives the same figures.

**A ceiling.** Since \(g\le1/4\) everywhere, and the depleted profile cannot sit at \(x=1\) throughout,

\[
\eta<\frac{1/4}{g(\beta)}=\frac{(1+\beta)^2}{4\beta}.
\]

An effectiveness above one thus breaks no conservation law. The reference rate at the mouth is simply not the largest rate the surface can give.

## The whole curve for a slab

In terms of \(x\) the balance is \(x''=h^2g(x)\) with \(h=L\sqrt{k/D}\). Because \(r(c_s)=kc_s/(1+\beta)^2\), we have \(h=(1+\beta)\Phi\). Write

\[
g(x)=\frac1{1+x}-\frac1{(1+x)^2},\qquad
G(x)=\int g\,dx=\ln(1+x)+\frac1{1+x}.
\]

Multiply the balance by \(x'\) and integrate from the centre, where \(x=x_0\) and \(x'=0\):

\[
\tfrac12(x')^2=h^2\,[G(x)-G(x_0)].
\]

Taking the positive root, separating variables and integrating from centre to face gives the first relation below. The second follows from \(\eta=x'(1)/[h^2g(\beta)]\):

\[
h=\int_{x_0}^{\beta}\frac{dx}{\sqrt{2[G(x)-G(x_0)]}},\qquad
\eta=\frac{\sqrt{2[G(\beta)-G(x_0)]}}{h\,g(\beta)} .
\]

Each centre value \(x_0\) yields one pair \((\Phi,\eta)\). For the 15 combinations of \(\beta=0.5,1,2,4,8\) with \(\Phi=0.4,1.0,1.6\), these formulas agree with direct solution of the differential equation to \(1.1\times10^{-10}\) in \(\eta\).

| \(\beta\) | peak \(\eta\) | \(\Phi\) at peak | ceiling | \(\Phi\) at return to \(\eta=1\) |
|---|---|---|---|---|
| 1.5 | 1.034 | 0.88 | 1.042 | 1.16 |
| 2 | 1.098 | 1.02 | 1.125 | 1.35 |
| 4 | 1.395 | 1.05 | 1.563 | 1.59 |
| 8 | 1.914 | 0.92 | 2.531 | 1.82 |

As long as \(x_0\ge1/\beta\), the whole interior outpaces the mouth and \(\eta>1\). The return to one therefore needs \(x_0<1/\beta\), so that a starved core can offset the fast outer zone. At \(\beta=4\) it happens at \(x_0=0.030\), far below \(1/\beta=0.25\).

**Strong depletion.** When the centre is almost empty, \(G(x_0)=1+x_0^2/2+\dots\) tends to 1. Then \(G(\beta)-1=\ln(1+\beta)-\beta/(1+\beta)\). Inserting \(h=(1+\beta)\Phi\) and \(g(\beta)=\beta/(1+\beta)^2\),

\[
\eta\simeq\frac{1}{\Phi}\,\frac{1+\beta}{\beta}
\sqrt{2\left[\ln(1+\beta)-\frac{\beta}{1+\beta}\right]} .
\]

For \(\beta=4\) the bracket is \(1.609-0.800=0.809\), so \(\eta\simeq1.59/\Phi\). At \(\Phi=3.646\) this gives 0.436, as does direct integration. It also explains the return to one at \(\Phi=1.59\): there \(x_0^2/2\) is already negligible beside 0.809.

## When one modulus no longer means one effectiveness

A falling rate law can also allow several steady states. To see when it cannot, put \(w=1-u\) and \(F(w)=R(1-w)\), so that \(-w''=\Phi^2F(w)\). Let \(w_1\) and \(w_2\) be two solutions at the same \(\Phi\). Multiplying the difference of \(-w_i''/w_i=\Phi^2F(w_i)/w_i\) by \(w_1^2-w_2^2\) and integrating gives

\[
\int_0^1\!\left[-w_1''\Big(w_1-\frac{w_2^2}{w_1}\Big)-w_2''\Big(w_2-\frac{w_1^2}{w_2}\Big)\right]d\xi
=\Phi^2\!\int_0^1\!\left[\frac{F(w_1)}{w_1}-\frac{F(w_2)}{w_2}\right](w_1^2-w_2^2)\,d\xi .
\]

Integrate the left side by parts. The boundary terms vanish: at the centre the slopes are zero, and at the face both \(w_i\) go to zero linearly, so \(w_2^2/w_1\) and \(w_1^2/w_2\) do too. Carrying out the derivatives of the brackets and collecting terms leaves

\[
\int_0^1\left[\Big(w_1'-\frac{w_1}{w_2}w_2'\Big)^2+\Big(w_2'-\frac{w_2}{w_1}w_1'\Big)^2\right]d\xi\;\ge0 .
\]

If \(F(w)/w\) strictly decreases with \(w\), the right side is negative unless \(w_1=w_2\). The solution is then unique.

In terms of \(x\), the condition is that \(g(x)/(\beta-x)\) increases with \(x\). Its logarithmic derivative must be positive:

\[
\frac{1-x}{x(1+x)}+\frac1{\beta-x}>0
\;\Longleftrightarrow\;
(1-x)(\beta-x)+x(1+x)=2x^2-\beta x+\beta>0 .
\]

The discriminant \(\beta^2-8\beta\) is negative for \(\beta<8\). At \(\beta=8\) the quadratic touches zero at the single point \(x=2\), which does not spoil the strict increase. Hence the state is unique for \(\beta\le8\).

This condition is sufficient, not necessary. A numerical search between \(\beta=8\) and 30 places the first fold of the slab curve at \(\beta=9.15\). At \(\beta=30\) and \(\Phi=0.713\) there are three steady states, with \(\eta=3.22\), 2.65 and 1.30. There \(\eta\) depends on which state the body is in; the steady balance does not say which of them are stable.

## The number: titanium nitride in a thin preform

Consider TiN deposited from TiCl\(_4\) and excess NH\(_3\) in a porous fibre plate at 800 K and 10 Torr. TiCl\(_4\) plays the part of A. The values below are rough choices for low-pressure infiltration:

- TiCl\(_4\) at the face 0.10 Torr, and 0.025 Torr for half-coverage (\(Kc=1\)), so \(\beta=4\)
- pore diameter \(d=20\) µm, porosity \(\varepsilon=0.5\), tortuosity 3, plate thickness 2 mm
- growth at the mouth 3.0 nm/min, TiN density 5.4 g/cm\(^3\), gas diffusivity 30 cm\(^2\)/s

The ideal-gas law gives \(c_s=2.00\times10^{-3}\) mol/m\(^3\). Cylindrical pores have wall area \(4\varepsilon/d=1.0\times10^5\) m\(^2\)/m\(^3\). Growth speed times molar density of TiN times this area gives \(r(c_s)=0.436\) mol/(m\(^3\) s).

The Knudsen diffusivity, \(d/3\) times the mean molecular speed, is 19.9 cm\(^2\)/s. Adding wall and gas resistances in series,

\[
D=\frac{0.5}{3}\left(\frac1{19.9}+\frac1{30}\right)^{-1}\text{cm}^2/\text{s}=2.0\ \text{cm}^2/\text{s}.
\]

With \(L=10^{-3}\) m and unrounded inputs,

\[
\Phi=10^{-3}\sqrt{\frac{0.436}{(2.0\times10^{-4})(2.00\times10^{-3})}}=1.045,\qquad h=5\Phi=5.22 .
\]

The integral for \(h\) is satisfied by \(x_0=0.750\). Then \(G(4)=1.809\), \(G(0.750)=1.131\), \(g(4)=0.16\), and

\[
\eta=\frac{\sqrt{2(1.809-1.131)}}{5.22\times0.16}=1.39 .
\]

The mean growth rate is 39% above that at the mouth. The weak-depletion formula gives only 1.22, so it is good for the sign of the effect here but not for its size.

| \(\xi\) | TiCl\(_4\) (Torr) | sites free of TiCl\(_4\) | growth (nm/min) |
|---|---|---|---|
| 0 | 0.019 | 0.57 | 4.6 |
| 0.5 | 0.040 | 0.39 | 4.4 |
| 0.8 | 0.072 | 0.26 | 3.6 |
| 1 | 0.100 | 0.20 | 3.0 |

From face to centre the TiCl\(_4\) pressure falls by a factor of 5.3, but the sites open to NH\(_3\) rise by a factor of 2.9. The TiCl\(_4\) coverage falls only from 0.80 to 0.43. The product \(\theta_A(1-\theta_A)\) therefore rises from 0.16 to 0.245, which is the growth ratio of 1.53.

Saturation alone would not do this. With \(\Phi\) and \(\beta\) held fixed, the one-site law \(kc/(1+Kc)\) gives \(\eta=0.91\), and a first-order law gives \(\tanh\Phi/\Phi=0.75\). Both rates increase with concentration, so depletion can only lower them.

This plate lies close to the peak for \(\beta=4\), and an error in \(D\) matters. Halving \(D\) gives \(\eta=1.08\), and doubling it gives 1.15. In the second case easier diffusion lowers the total deposition rate at fixed face conditions, because the interior stays more heavily blocked. The chosen growth rate matters as much, since \(\Phi^2\) is proportional to it. At fixed \(\beta\) and \(D\), the centre falls behind the mouth above about 4 nm/min, the gain is gone above about 7 nm/min, and at 30 nm/min \(\eta=0.48\). The gain in this plate therefore belongs to slow growth only.

## How far the real case departs from the model

Falling growth with rising TiCl\(_4\) pressure has been reported for some low-pressure TiN conditions. The two-site law and \(\beta=4\) are nevertheless assumptions here, and a real preform has a spread of pore sizes. The overall reaction is

\[
6\,\mathrm{TiCl_4}+8\,\mathrm{NH_3}\rightarrow6\,\mathrm{TiN}+24\,\mathrm{HCl}+\mathrm{N_2}.
\]

**By-product.** Four HCl molecules leave for each TiCl\(_4\) consumed, and HCl may block sites too. Suppose it diffuses no faster than TiCl\(_4\), which overstates its build-up, and that none is present at the face. An HCl adsorption constant 1% of that of TiCl\(_4\) then lowers \(\eta\) to 1.29, and one of 7.1% removes the gain. This threshold depends on both assumptions. HCl held at the face by the 5 mm gas layer considered below lowers it to about 5.5%, while an HCl diffusivity scaled up by the inverse square root of the molar mass raises it to 12–16%. The adsorption of HCl would therefore have to be measured before a gain could be relied on.

**Co-reactant.** With 2 Torr of NH\(_3\) at the face, the same cautious diffusivity, and a rate taken as proportional to the NH\(_3\) concentration, its depletion lowers \(\eta\) to 1.34. This is the limit \(K_Bc_B\ll1\) of the two-site law. Keeping NH\(_3\) in the denominator gives a smaller loss, \(\eta=1.36\) for \(K_Bc_B=1\) and 1.38 for \(K_Bc_B=10\).

**Flow and heat.** The increase in gas moles drives a weak outward flow, which acts like a cut in \(D\) of at most 2%. So close to the peak, this hardly changes \(\eta\). The overall reaction is endothermic, by roughly 120 kJ per mol of TiCl\(_4\). Even for a reaction heat of magnitude 200 kJ/mol and a conductivity of 0.5 W/(m K), temperature differences stay below 0.16 K, so the isothermal assumption is sound for these values.

**Gas outside the plate.** A stagnant layer 5 mm thick would need a TiCl\(_4\) drop of 0.051 Torr to supply the plate. The gas beyond it must then hold 0.15 Torr to keep 0.10 Torr at the face. The condition \(\beta>1\) refers to the pore mouths, not to the feed.

**Pore closure.** With a rough \(10^{19}\) adsorption sites per m\(^2\) of wall, gas and adsorbed layer adjust in about 3 s, against 56 h to fill a pore at the mouth growth rate, so the steady balance holds until the pores are almost closed. The gain itself does not last. If all pores narrow evenly, with the face pressure, tortuosity and surface kinetics unchanged, \(\eta\) is 1.26 at 16 µm and 0.85 at 10 µm. The wall area falls, but \(D\) falls faster, and \(\Phi\) grows to 1.87.

At the start, then, this model plate fills faster at its centre than at its mouths, which is broadly the order wanted in infiltration. The fastest layer is not the centre but the one where \(Kc=1\), near \(\xi=0.27\), at 4.7 nm/min. The order lasts only while the centre stays above \(Kc=1/\beta\). With even narrowing it ends at about 16.9 µm; at 16 µm the centre grows at only 0.81 of the mouth rate although \(\eta\) is still 1.26. A thinner plate or slower growth makes it last longer, but cannot keep it until the pores close, because \(\Phi\) keeps growing as they narrow. Nor do the pores narrow evenly. When each layer narrows at its own local rate, the order reverses while the mouths are still 17.4 µm wide and the mean diameter is 16.5 µm, close to the even-narrowing figure. A layer between mouth and centre, near \(\xi=0.7\), then closes first and seals in a core whose pores are still about 14 µm wide. An initial \(\eta\) above one is therefore no promise of a dense plate. The numerical output below gives further digits; its column "vacant fraction" is the fraction of sites free of TiCl\(_4\), some of which hold NH\(_3\).

## Computed values

```
WEAK DEPLETION: (eta-1)/phi^2 as phi -> 0, direct | formula
  slab, beta=4: 0.2000 | 0.2000
  sphere, beta=4: 0.0400 | 0.0400
Largest difference in eta, direct vs quadrature: 1.1e-10
SLAB: beta | peak eta | phi at peak | ceiling | phi, centre Kc at eta=1
  1.5 | 1.0336 | 0.877 | 1.0417 | 1.157, 5.15e-01
  2.0 | 1.0976 | 1.023 | 1.1250 | 1.345, 2.89e-01
  4.0 | 1.3945 | 1.055 | 1.5625 | 1.590, 2.97e-02
  8.0 | 1.9139 | 0.918 | 2.5312 | 1.820, 9.87e-05
Strong depletion, beta=4, phi=3.646: eta direct 0.4362, limit 0.4362
First fold of the slab curve at beta = 9.15
beta=30, phi=0.713: three states, eta = 3.219, 2.653, 1.295
EXAMPLE INPUTS (rough, chosen)
  T 800 K, total 10 Torr, NH3 2.0 Torr, TiCl4 at face 0.10 Torr
  half-coverage pressure 0.025 Torr, beta = 4.00
  pore 20 um, porosity 0.5, tortuosity 3, plate 2.0 mm
  mouth growth 3.0 nm/min, TiN 5.4 g/cm3, gas diffusivity 30 cm2/s
EXAMPLE RESULTS
  c_s = 2.004e-03 mol/m3, pore area 1.00e+05 m2/m3
  Knudsen diffusivity 19.9 cm2/s, effective D 2.00 cm2/s
  r(c_s) = 0.436 mol/(m3 s), k = 5443 1/s
  phi = 1.045, eta = 1.3938, weak-depletion estimate 1.2182
  xi | Kc | TiCl4 (Torr) | vacant fraction | growth (nm/min)
  0.0 | 0.750 | 0.0188 | 0.571 | 4.592
  0.5 | 1.593 | 0.0398 | 0.386 | 4.442
  0.8 | 2.876 | 0.0719 | 0.258 | 3.589
  1.0 | 4.000 | 0.1000 | 0.200 | 3.000
  same phi: first-order law eta 0.7464, one-site law eta 0.9060
NEGLECTED EFFECTS
  NH3 depletion: eta 1.3370
  HCl adsorption at 1% of TiCl4 strength: eta 1.2893; gain cancelled at 7.1%
  gas-mole change (upper estimate): eta 1.3945
  reaction heat 200 kJ/mol, 0.5 W/(m K): temperature difference below 1.6e-01 K
  5 mm gas film: TiCl4 drop 0.051 Torr, so 0.151 Torr beyond the film
  uptake time 3.3 s, pore filling time 56 h
  D times 0.5: phi 1.477, eta 1.0758
  D times 2.0: phi 0.739, eta 1.1483
  pores narrowed to 16 um: phi 1.252, eta 1.2594
  pores narrowed to 10 um: phi 1.869, eta 0.8509
```
